# Temperature rise that cancels the carrier-induced index change in silicon: test program

```python
# Result under test: in silicon at 1550 nm the index decrease from 1e18 cm^-3
# electron-hole pairs is cancelled by a temperature rise |dn_carrier|/beta,
# about 16 K with the Soref-Bennett empirical relation (plain Drude gives less).
# beta = dn/dT; N = density of each carrier; masses are in electron masses.
# Material inputs are rough typical values. Atomic units are used in the
# carrier-response calculation; hole energies are counted as positive.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

wavelength_nm = 1550.0
N_cm3 = 1e18
T0 = 300.0
n0 = 3.48
beta = 1.9e-4
beta_slope = 3e-7
expansion = 2.6e-6
m_long, m_trans = 0.92, 0.19
m_heavy, m_light = 0.49, 0.16
mobility_e, mobility_h = 270.0, 150.0
gap_eV, direct_gap_eV = 1.12, 3.4
heat_capacity = 1.7

hartree_eV = sc.physical_constants['Hartree energy in eV'][0]
bohr = sc.physical_constants['Bohr radius'][0]
omega_SI = 2*np.pi*sc.c/(wavelength_nm*1e-9)
photon_eV = sc.hbar*omega_SI/sc.e
omega = photon_eV/hartree_eV
kT = sc.k*T0/sc.e/hartree_eV
N_au = N_cm3*1e6*bohr**3

# Driven, damped carrier: time integration against the in-phase amplitude.
# Time is in units of 1/omega, displacement in units of qE/(m omega^2).
damping = 0.2
period = 2*np.pi
times = 40*period + np.arange(2000)*(10*period/2000)
motion = solve_ivp(lambda t, y: [y[1], np.cos(t) - damping*y[1]],
                   (0, 50*period), [0.0, 0.0], t_eval=times,
                   method='DOP853', rtol=1e-10, atol=1e-12)
assert motion.success
in_phase = 2*np.mean(motion.y[0]*np.cos(times))
assert abs(in_phase + 1/(1 + damping**2)) < 1e-6

# Electron response: explicit sum over six valleys for an arbitrary field.
field = np.array([0.3, -0.5, 0.8])
field /= np.linalg.norm(field)
valley_sum = 0.0
for axis in range(3):
    inverse_mass = np.full(3, 1/m_trans)
    inverse_mass[axis] = 1/m_long
    valley_sum += 2*np.sum(inverse_mass*field**2)/6
inv_me = (1/m_long + 2/m_trans)/3
assert abs(valley_sum - inv_me) < 1e-12

# Hole response: spherical four-band Luttinger model, thermal holes.
gamma1 = (1/m_light + 1/m_heavy)/2
gamma2 = (1/m_light - 1/m_heavy)/4
raising = np.diag([np.sqrt(3), 2.0, np.sqrt(3)], 1).astype(complex)
J = [(raising + raising.conj().T)/2,
     (raising - raising.conj().T)/(2j),
     np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)]
unit = np.array([1.0, 2.0, 3.0])/np.sqrt(14)
J_along = sum(unit[a]*J[a] for a in range(3))


def hole_weights(nodes):
    """Inverse masses: intraband, interband far above the transition
    energies, and interband at the actual photon energy."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    k_max = np.sqrt(80*m_heavy*kT)
    width = 0.05/hartree_eV  # broadening of the interband resonance
    norm = intra = inter_high = inter_photon = 0.0
    for k, wk in zip(k_max*(x + 1)/2, k_max*w/2):
        weight = wk*k*k
        kJ = k*J_along
        scalar = gamma1 + 2.5*gamma2
        H = 0.5*scalar*k*k*np.eye(4) - gamma2*(kJ @ kJ)
        E, U = np.linalg.eigh(H)
        f = np.exp(-E/kT)
        norm += weight*f.sum()
        gap = E[:, None] - E[None, :]
        same = np.abs(gap) < 1e-6*k*k
        safe_gap = np.where(same, 1.0, gap)
        kernel = np.where(same, 0.0, -(f[:, None] - f[None, :])/safe_gap)
        detune = omega**2 - gap**2
        factor = omega**2*detune/(detune**2 + (omega*width)**2)
        for a in range(3):
            V = scalar*k*unit[a]*np.eye(4) - gamma2*(kJ @ J[a] + J[a] @ kJ)
            V2 = np.abs(U.conj().T @ V @ U)**2/3
            intra += weight*np.sum(V2*same*f[:, None]/kT)
            inter_high += weight*np.sum(V2*kernel)
            inter_photon += weight*np.sum(V2*kernel*factor)
    return np.array([intra, inter_high, inter_photon])/norm


coarse = hole_weights(200)
fine = hole_weights(400)
quadrature_shift = np.max(np.abs(fine - coarse)/fine)
assert quadrature_shift < 1e-3
inv_mh = ((np.sqrt(m_heavy) + np.sqrt(m_light))
          / (m_heavy**1.5 + m_light**1.5))
assert abs(fine[0]/inv_mh - 1) < 1e-6
assert abs((fine[0] + fine[1])/gamma1 - 1) < 1e-6
inv_mh_full = fine[0] + fine[2]

# Index shift: atomic-unit formula against SI and the full square root.
unit_shift = 2*np.pi*N_au/(n0*omega**2)
drude_e, drude_h = unit_shift*inv_me, unit_shift*inv_mh
drude = drude_e + drude_h
delta_eps_SI = (-N_cm3*1e6*sc.e**2*(inv_me + inv_mh)
                / (sc.epsilon_0*sc.m_e*omega_SI**2))
root_shift = n0 - np.sqrt(n0**2 + delta_eps_SI)
assert abs(root_shift/drude - 1) < 1e-3
full_h = unit_shift*inv_mh_full
full = drude_e + full_h


def empirical(N):
    """Magnitudes of the Soref-Bennett electron and hole index shifts."""
    return 8.8e-22*N, 8.5e-18*N**0.8


emp_e, emp_h = empirical(N_cm3)
emp = emp_e + emp_h
dT_drude, dT_full, dT = drude/beta, full/beta, emp/beta
assert dT_drude < dT_full < dT
assert 15 < dT < 17
assert emp_h > emp_e
dT_low_density = sum(empirical(1e17))/beta
assert dT_low_density > 1.2*dT/10

# Growth of beta with temperature: root finding against the correction.
dT_curved = brentq(lambda t: -emp + beta*t + beta_slope*t*t/2, 0, 100)
dT_series = dT - beta_slope*dT**2/(2*beta)
assert abs(dT_curved/dT_series - 1) < 1e-3

# Freely expanding bar: cancel the optical length instead of the index.
dT_length = brentq(lambda t: (n0 - emp + beta*t)*(1 + expansion*t) - n0,
                   0, 100)
assert abs(dT_length*(beta + n0*expansion)/emp - 1) < 1e-3

# Rough sizes of neglected effects and device consequences. The damping uses
# low-frequency mobilities; at the optical frequency it can be much larger.
# The heating counts recombination heat only and assumes that none escapes.
tau_e = mobility_e*1e-4*sc.m_e/inv_me/sc.e
tau_h = mobility_h*1e-4*sc.m_e/inv_mh/sc.e
damp_e, damp_h = 1/(omega_SI*tau_e)**2, 1/(omega_SI*tau_h)**2
assert max(damp_e, damp_h) < 0.01
band_density = 2*(2*np.pi*sc.m_e*sc.k*T0/sc.h**2)**1.5*1e-6
Nc = band_density*6*np.sqrt(m_long*m_trans**2)
Nv = band_density*(m_heavy**1.5 + m_light**1.5)
band_filling = (photon_eV/direct_gap_eV)**2
length_pi_mm = wavelength_nm*1e-6/(2*emp)
absorption = (8.5e-18 + 6.0e-18)*N_cm3
loss_pi_dB = 10*np.log10(np.e)*absorption*length_pi_mm/10
one_recombination = N_cm3*gap_eV*sc.e/heat_capacity
assert one_recombination < 0.05*dT
dT_min, dT_max = 0.9*emp/(1.05*beta), 1.1*emp/(0.95*beta)

print(f"wavelength: {wavelength_nm:.0f} nm")
print(f"photon energy: {photon_eV:.3f} eV")
print(f"density of each carrier: {N_cm3:.0e} cm^-3")
print(f"starting temperature: {T0:.0f} K")
print(f"rough refractive index: {n0:.2f}")
print(f"rough dn/dT: {beta:.1e} per K")
print(f"electron masses long., transv.: {m_long}, {m_trans} m0")
print(f"hole masses heavy, light: {m_heavy}, {m_light} m0")
print(f"electron conductivity mass: {1/inv_me:.3f} m0")
print(f"hole conductivity mass (intraband): {1/inv_mh:.3f} m0")
print(f"Luttinger gamma1: {gamma1:.3f}")
print(f"hole inverse mass, intraband: {fine[0]:.3f} per m0")
print(f"hole inverse mass, interband, high freq.: {fine[1]:.3f} per m0")
print(f"hole inverse mass, interband, 1550 nm: {fine[2]:.3f} per m0")
print(f"hole optical mass at 1550 nm: {1/inv_mh_full:.3f} m0")
print(f"relative quadrature shift, 200 to 400: {quadrature_shift:.1e}")
print(f"index shift, Drude electrons: {-drude_e:.2e}")
print(f"index shift, Drude holes: {-drude_h:.2e}")
print(f"index shift, Drude total: {-drude:.2e}")
print(f"index shift, Luttinger holes: {-full_h:.2e}")
print(f"index shift, Drude e + Luttinger h: {-full:.2e}")
print(f"index shift, empirical electrons: {-emp_e:.2e}")
print(f"index shift, empirical holes: {-emp_h:.2e}")
print(f"index shift, empirical total: {-emp:.2e}")
print(f"cancelling rise, Drude: {dT_drude:.1f} K")
print(f"cancelling rise, with Luttinger holes: {dT_full:.1f} K")
print(f"cancelling rise, empirical: {dT:.1f} K")
print(f"range, 10% in shift and 5% in dn/dT: {dT_min:.1f}-{dT_max:.1f} K")
print(f"cancelling rise at 1e17 cm^-3: {dT_low_density:.2f} K")
print(f"rough growth of dn/dT: {beta_slope:.0e} per K^2")
print(f"cancelling rise with growing dn/dT: {dT_curved:.1f} K")
print(f"rough thermal expansion: {expansion:.1e} per K")
print(f"rise cancelling optical length, free bar: {dT_length:.1f} K")
print(f"rough mobilities e, h: {mobility_e:.0f}, {mobility_h:.0f} cm2/Vs")
print(f"damping 1/(omega tau)^2, e, h: {damp_e:.1e}, {damp_h:.1e}")
print(f"density / band density, e, h: {N_cm3/Nc:.3f}, {N_cm3/Nv:.3f}")
print(f"rough direct gap: {direct_gap_eV:.1f} eV")
print(f"band-filling scale (photon/gap)^2: {100*band_filling:.1f} %")
print(f"length for a phase shift of pi: {length_pi_mm:.3f} mm")
print(f"rough carrier absorption: {absorption:.1f} per cm")
print(f"absorption loss over that length: {loss_pi_dB:.1f} dB")
print(f"rough band gap: {gap_eV:.2f} eV")
print(f"rough heat capacity: {heat_capacity:.1f} J/(cm3 K)")
print(f"heating by one full recombination: {one_recombination:.3f} K")
print(f"recombinations to reach cancellation: {dT/one_recombination:.0f}")
print("all assertions hold")
```

Running it gives:

```
wavelength: 1550 nm
photon energy: 0.800 eV
density of each carrier: 1e+18 cm^-3
starting temperature: 300 K
rough refractive index: 3.48
rough dn/dT: 1.9e-04 per K
electron masses long., transv.: 0.92, 0.19 m0
hole masses heavy, light: 0.49, 0.16 m0
electron conductivity mass: 0.258 m0
hole conductivity mass (intraband): 0.370 m0
Luttinger gamma1: 4.145
hole inverse mass, intraband: 2.703 per m0
hole inverse mass, interband, high freq.: 1.443 per m0
hole inverse mass, interband, 1550 nm: 1.468 per m0
hole optical mass at 1550 nm: 0.240 m0
relative quadrature shift, 200 to 400: 1.4e-08
index shift, Drude electrons: -1.20e-03
index shift, Drude holes: -8.37e-04
index shift, Drude total: -2.04e-03
index shift, Luttinger holes: -1.29e-03
index shift, Drude e + Luttinger h: -2.49e-03
index shift, empirical electrons: -8.80e-04
index shift, empirical holes: -2.14e-03
index shift, empirical total: -3.02e-03
cancelling rise, Drude: 10.7 K
cancelling rise, with Luttinger holes: 13.1 K
cancelling rise, empirical: 15.9 K
range, 10% in shift and 5% in dn/dT: 13.6-18.4 K
cancelling rise at 1e17 cm^-3: 2.24 K
rough growth of dn/dT: 3e-07 per K^2
cancelling rise with growing dn/dT: 15.7 K
rough thermal expansion: 2.6e-06 per K
rise cancelling optical length, free bar: 15.1 K
rough mobilities e, h: 270, 150 cm2/Vs
damping 1/(omega tau)^2, e, h: 4.3e-04, 6.8e-04
density / band density, e, h: 0.036, 0.098
rough direct gap: 3.4 eV
band-filling scale (photon/gap)^2: 5.5 %
length for a phase shift of pi: 0.257 mm
rough carrier absorption: 14.5 per cm
absorption loss over that length: 1.6 dB
rough band gap: 1.12 eV
rough heat capacity: 1.7 J/(cm3 K)
heating by one full recombination: 0.106 K
recombinations to reach cancellation: 150
all assertions hold
```
